# Why fractional filling silences Resta's polarisation and a q-fold phase restores it: test program

```python
"""
Result under test: N electrons on a ring of M cells, N/M = p/q in lowest terms.
For a translation eigenstate, z_m = <exp(2 pi i m X/L)> vanishes unless q divides m.
In a charge-ordered insulator z_q is nonzero and P = -(e/(2 pi q)) Im ln z_q
gives polarisation changes that agree with the integrated adiabatic current.
X: sum of electron coordinates, L = M*CELL: ring length, P: in units of e.
Each cell has sites A (at 0) and B (at SITE_B); offset = energy(A) - energy(B).
Electrons are spinless. With neighbour hopping they equal hard-core particles if
the fermion ring is periodic for odd N and antiperiodic for even N.
Energies in eV, lengths in angstrom.
"""
from itertools import combinations
from types import SimpleNamespace
import numpy as np
import scipy.sparse as sp
from scipy.linalg import eigh, solve
from scipy.sparse.linalg import eigsh
from scipy import constants as const

CELL, SITE_B = 80.0, 32.0
HOP_IN, HOP_OUT = 0.003, 0.001
DIELECTRIC, GATE = 5.0, 200.0
OFFSET_REF, OFFSET_END = 0.004, 0.010
PIN = 0.0005
TEMPERATURE = 4.0
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e10  # eV angstrom


def repulsion(r):
    """Coulomb energy of two electrons with the image charge of one gate."""
    return COULOMB / DIELECTRIC * (1 / r - 1 / np.sqrt(r**2 + 4 * GATE**2))


def build(cells, electrons, boundary=1.0, interacting=True):
    sites, length = 2 * cells, cells * CELL
    states = np.array(sorted(sum(1 << s for s in c)
                             for c in combinations(range(sites), electrons)),
                      dtype=np.int64)
    occ = ((states[:, None] >> np.arange(sites)) & 1).astype(float)
    x = CELL * (np.arange(sites) // 2) + SITE_B * (np.arange(sites) % 2)
    pair = np.zeros((sites, sites))
    if interacting:
        for i in range(sites):
            for j in range(sites):
                if i != j:
                    # Equal numbers of images in both directions round the ring
                    # make the energy depend on the ring separation alone.
                    separation = (x[i] - x[j]) % length
                    images = np.abs(separation + length * np.arange(-30, 30))
                    pair[i, j] = repulsion(images).sum()
    dim = len(states)
    energy = 0.5 * np.sum((occ @ pair) * occ, axis=1)
    rows, cols, amps, comms = [], [], [], []
    for s in range(sites):
        r = (s + 1) % sites
        old = np.where((occ[:, s] == 1) & (occ[:, r] == 0))[0]
        new = np.searchsorted(states, states[old] - (1 << s) + (1 << r))
        amp = -(HOP_IN if s % 2 == 0 else HOP_OUT)
        step = x[r] - x[s]
        if r == 0:
            amp *= boundary
            step += length
        rows.append(new)
        cols.append(old)
        amps.append(np.full(len(old), amp))
        comms.append(np.full(len(old), -amp * step))
    place = (np.concatenate(rows), np.concatenate(cols))
    forward = sp.csr_matrix((np.concatenate(amps), place), shape=(dim, dim))
    comm = sp.csr_matrix((np.concatenate(comms), place), shape=(dim, dim))
    sub = np.where(np.arange(sites) % 2 == 0, 0.5, -0.5)
    parity = np.where((np.arange(sites) // 2) % 2 == 0, 1.0, -1.0)
    return SimpleNamespace(
        cells=cells, sites=sites, length=length, states=states, X=occ @ x,
        H0=(forward + forward.T + sp.diags(energy)).tocsr(),
        commHX=(comm - comm.T).tocsr(),
        D=sp.diags(occ @ sub).tocsr(), pin=sp.diags(occ @ parity).tocsr())


def sector(ring, sign):
    """Orthonormal states with translation eigenvalue +1 or -1."""
    mask = (1 << ring.sites) - 1
    moved = ((ring.states << 2) | (ring.states >> (ring.sites - 2))) & mask
    perm = np.searchsorted(ring.states, moved)
    # The Hamiltonian itself must be unchanged by translation.
    assert abs(ring.H0[perm][:, perm] - ring.H0).max() < 1e-13
    images = [np.arange(len(perm))]
    for _ in range(ring.cells - 1):
        images.append(perm[images[-1]])
    images = np.array(images)
    reps = np.where(images.min(axis=0) == images[0])[0]
    n = len(reps)
    rows = images[:, reps].ravel()
    cols = np.tile(np.arange(n), ring.cells)
    vals = np.repeat(float(sign) ** np.arange(ring.cells), n)
    basis = sp.csr_matrix((vals, (rows, cols)), shape=(len(perm), n))
    norm = np.sqrt(np.asarray(basis.multiply(basis).sum(axis=0)).ravel())
    keep = np.where(norm > 1e-8)[0]
    return (basis[:, keep] @ sp.diags(1 / norm[keep])).tocsr()


def lowest(H):
    if H.shape[0] <= 400:
        e, v = eigh(H.toarray(), subset_by_index=[0, 0])
    else:
        start = np.random.default_rng(1).normal(size=H.shape[0])
        e, v = eigsh(H, k=1, which="SA", ncv=60, v0=start, tol=1e-12)
    return e[0], v[:, 0]


def ground(ring, offset, basis):
    H = (basis.T @ (ring.H0 + offset * ring.D) @ basis).tocsr()
    e, v = lowest(H)
    return e, basis @ v


def z(ring, psi, m):
    return np.sum(np.abs(psi)**2 * np.exp(2j * np.pi * m * ring.X / ring.length))


def fold(value, period):
    return (value + period / 2) % period - period / 2


def change_from_z2(z_start, z_end):
    return -np.angle(z_end / z_start) / (4 * np.pi)


def change_from_current(ring, basis, points=16):
    """Integrate the adiabatic current response over the offset sweep."""
    H0 = (basis.T @ ring.H0 @ basis).tocsr()
    D = (basis.T @ ring.D @ basis).tocsr()
    C = (basis.T @ ring.commHX @ basis).tocsr()
    nodes, weights = np.polynomial.legendre.leggauss(points)
    total = 0.0
    for node, weight in zip(nodes, weights):
        H = (H0 + OFFSET_END * node * D).tocsr()
        e, v = lowest(H)
        rhs = np.column_stack([D @ v, C @ v])
        rhs -= np.outer(v, v @ rhs)
        matrix = H.toarray() - e * np.eye(len(v)) + np.outer(v, v)
        y = solve(matrix, rhs)
        dX = -2 * y[:, 0] @ y[:, 1]
        total += weight * OFFSET_END * (-dX / ring.length)
    return total


print(f"cell length {CELL:.0f} angstrom, A-B distance {SITE_B:.0f} angstrom")
print(f"hopping inside cell {HOP_IN:.4f} eV, between cells {HOP_OUT:.4f} eV")
print(f"relative permittivity {DIELECTRIC:.1f}, gate distance {GATE:.0f} angstrom")
print(f"repulsion at 1 cell {repulsion(CELL):.4f} eV,"
      f" at 2 cells {repulsion(2 * CELL):.4f} eV")
print(f"repulsion of two electrons in one cell {repulsion(SITE_B):.4f} eV")

# Hard-core particles against free fermions, and z_2 of the free metal.
for cells, electrons in ((6, 3), (8, 4)):
    free = build(cells, electrons, interacting=False)
    e_free, psi_free = ground(free, OFFSET_REF, sector(free, 1))
    one = np.diag(np.tile([OFFSET_REF / 2, -OFFSET_REF / 2], cells))
    for s in range(2 * cells):
        r = (s + 1) % (2 * cells)
        hop = -(HOP_IN if s % 2 == 0 else HOP_OUT)
        hop *= (-1) ** (electrons - 1) if r == 0 else 1
        one[s, r] += hop
        one[r, s] += hop
    e_orbitals = np.linalg.eigvalsh(one)[:electrons].sum()
    assert abs(e_free - e_orbitals) < 1e-11
    metal_z2 = abs(z(free, psi_free, 2))
    assert metal_z2 < 1e-8
print(f"free metal, 8 cells, 4 electrons: |z_2| = {metal_z2:.1e}")

# Selection rule at several fillings.
print("selection rule, offset in eV, then |z_1|, |z_2|, |z_3|:")
for cells, electrons, q, offset in ((8, 4, 2, OFFSET_REF), (6, 2, 3, -0.05),
                                    (9, 3, 3, -0.05), (6, 4, 3, -0.05),
                                    (6, 6, 1, OFFSET_REF)):
    ring = build(cells, electrons)
    _, psi = ground(ring, offset, sector(ring, 1))
    sizes = [abs(z(ring, psi, m)) for m in (1, 2, 3)]
    for m in (1, 2, 3):
        if m % q:
            assert sizes[m - 1] < 1e-9
    assert sizes[q - 1] > 0.5
    print(f"  {electrons} electrons / {cells} cells, offset {offset:+.3f}: "
          + ", ".join(f"{s:.4f}" for s in sizes))

# The same zero without imposing the symmetry on the state.
small = build(6, 3)
levels, vectors = np.linalg.eigh((small.H0 + OFFSET_REF * small.D).toarray())
assert levels[1] - levels[0] > 1e-9
z1_plain = abs(z(small, vectors[:, 0], 1))
assert z1_plain < 1e-7
gap = levels[2] - levels[0]
print(f"unprojected ground state, 6 cells: |z_1| = {z1_plain:.1e}")
print(f"third level above ground state, 6 cells: {gap:.5f} eV")

# Ring-size study at half an electron per cell.
splits, twists, moduli, dP, dP_current = {}, {}, {}, {}, {}
print(f"half filling; splitting and twist energy at offset {OFFSET_REF:.3f} eV")
for cells in (6, 8, 10):
    ring = build(cells, cells // 2)
    even, odd = sector(ring, 1), sector(ring, -1)
    e_even, psi = ground(ring, OFFSET_REF, even)
    e_odd, _ = ground(ring, OFFSET_REF, odd)
    splits[cells] = e_odd - e_even
    twisted = psi * np.exp(2j * np.pi * ring.X / ring.length)
    H = ring.H0 + OFFSET_REF * ring.D
    twists[cells] = np.vdot(twisted, H @ twisted).real - e_even
    assert twists[cells] >= splits[cells] > 0
    moduli[cells] = abs(z(ring, psi, 2))
    ends = [z(ring, ground(ring, s * OFFSET_END, even)[1], 2) for s in (-1, 1)]
    dP[cells] = change_from_z2(*ends)
    dP_current[cells] = change_from_current(ring, even)
    print(f"  {cells} cells: splitting {splits[cells]:.2e} eV, "
          f"twist energy {twists[cells]:.5f} eV, |z_2| {moduli[cells]:.4f}")
    print(f"    change of P: from z_2 {dP[cells]:.5f} e, "
          f"from current {dP_current[cells]:.5f} e")
    if cells == 8:
        ring8, even8, psi8 = ring, even, psi
assert splits[6] > splits[8] > splits[10]
assert twists[6] > twists[8] > twists[10]
assert moduli[10] > moduli[6]
errors = {m: abs(dP[m] - dP_current[m]) for m in dP}
# Most of this difference is the ring-size error of the current result. That of
# the z_2 result is smaller and falls as the inverse square of L.
assert errors[10] < errors[6] and errors[10] < 0.005
assert abs(dP[10] - dP[8]) < 0.005
print(f"z_2 minus current: 6 cells {dP[6] - dP_current[6]:+.5f} e, "
      f"10 cells {dP[10] - dP_current[10]:+.5f} e")
print(f"shift of z_2 result from 8 to 10 cells {dP[10] - dP[8]:+.5f} e")

# States pinned to either ordering pattern.
pinned = []
for direction in (-1, 1):
    H = (ring8.H0 + OFFSET_REF * ring8.D + direction * PIN * ring8.pin).tocsr()
    _, state = lowest(H)
    z1 = z(ring8, state, 1)
    assert abs(z1) > 0.5
    pinned.append((-np.angle(z1) / (2 * np.pi)) % 1)
P_symmetric = (-np.angle(z(ring8, psi8, 2)) / (4 * np.pi)) % 0.5
pattern_gap = abs(fold(pinned[1] - pinned[0], 1.0))
assert abs(pattern_gap - 0.5) < 1e-6
mismatch = fold(pinned[0] - P_symmetric, 0.5)
assert abs(mismatch) < 0.005
print(f"pinned states, 8 cells, pinning energy {PIN:.4f} eV: |z_1| {abs(z1):.4f}")
print(f"  P from z_1: {pinned[0]:.5f} e and {pinned[1]:.5f} e (modulo e)")
print(f"  symmetric state, P from z_2: {P_symmetric:.5f} e (modulo e/2)")
print(f"  pinned minus symmetric, modulo e/2: {mismatch:+.5f} e")

# Main result and an isolated-pair estimate.
estimate = -0.5 * SITE_B / CELL * OFFSET_END / np.hypot(OFFSET_END, 2 * HOP_IN)
assert abs(estimate - dP[10]) < 0.03
row = CELL * np.sqrt(3) / 2
sheet = dP[10] * const.e / (row * 1e-10) * 1e12
print(f"offset sweep {-OFFSET_END:+.3f} to {OFFSET_END:+.3f} eV, 10 cells:")
print(f"  change of P {dP[10]:.4f} e; isolated-pair estimate {estimate:.4f} e")
print(f"  row spacing {row:.1f} angstrom; sheet polarisation change {sheet:.3f} pC/m")

# Sizes of neglected effects.
thermal_energy = const.k * TEMPERATURE / const.e
cold, warm, flux = [], [], []
other = build(6, 3, boundary=-1.0)
for side in (-1, 1):
    e, v = np.linalg.eigh((small.H0 + side * OFFSET_END * small.D).toarray())
    phase = np.exp(4j * np.pi * small.X / small.length)
    means = phase @ v**2
    weights = np.exp(-(e - e[0]) / thermal_energy)
    cold.append(means[0])
    warm.append(weights @ means / weights.sum())
    _, state = lowest((other.H0 + side * OFFSET_END * other.D).tocsr())
    flux.append(z(other, state, 2))
base = change_from_z2(*cold)
print(f"neglected effects; thermal energy at {TEMPERATURE:.0f} K"
      f" {thermal_energy:.6f} eV")
print(f"  temperature, 6 cells: shift {change_from_z2(*warm) - base:+.5f} e,"
      f" |z_2| {abs(cold[1]):.4f} -> {abs(warm[1]):.4f}")
print(f"  boundary phase from spins, 6 cells: shift"
      f" {change_from_z2(*flux) - base:+.5f} e")


def row_potential(x, start):
    along = x - start - 2 * CELL * np.arange(-200, 201)
    return repulsion(np.hypot(row, along)).sum()


# Rows frozen in the same half-filled pattern shift the offset with opposite signs
# on alternate cells, which also pins one ordering pattern. Applying the largest
# shift to every cell gives only a rough size and overstates the effect on dP.
shifts = [sum(row_potential(0.0, s) - row_potential(SITE_B, s) for s in (s1, s2))
          for s1 in (-CELL / 2, CELL / 2) for s2 in (-CELL / 2, CELL / 2)]
row_shift = max(shifts, key=abs)
moved_ends = [z(ring8, ground(ring8, s * OFFSET_END + row_shift, even8)[1], 2)
              for s in (-1, 1)]
print(f"  neighbouring rows, largest offset shift put on every cell: {row_shift:+.5f} eV,"
      f" change of P shifts by {change_from_z2(*moved_ends) - dP[8]:+.5f} e")
print("no test failed")
```

Printed output:

```
cell length 80 angstrom, A-B distance 32 angstrom
hopping inside cell 0.0030 eV, between cells 0.0010 eV
relative permittivity 5.0, gate distance 200 angstrom
repulsion at 1 cell 0.0289 eV, at 2 cells 0.0113 eV
repulsion of two electrons in one cell 0.0828 eV
free metal, 8 cells, 4 electrons: |z_2| = 1.5e-16
selection rule, offset in eV, then |z_1|, |z_2|, |z_3|:
  4 electrons / 8 cells, offset +0.004: 0.0000, 0.8630, 0.0000
  2 electrons / 6 cells, offset -0.050: 0.0000, 0.0000, 0.9882
  3 electrons / 9 cells, offset -0.050: 0.0000, 0.0000, 0.9927
  4 electrons / 6 cells, offset -0.050: 0.0000, 0.0000, 0.9822
  6 electrons / 6 cells, offset +0.004: 0.9870, 0.9518, 0.9036
unprojected ground state, 6 cells: |z_1| = 1.1e-12
third level above ground state, 6 cells: 0.00667 eV
half filling; splitting and twist energy at offset 0.004 eV
  6 cells: splitting 2.94e-05 eV, twist energy 0.00071 eV, |z_2| 0.8195
    change of P: from z_2 -0.18170 e, from current -0.16495 e
  8 cells: splitting 4.58e-06 eV, twist energy 0.00053 eV, |z_2| 0.8630
    change of P: from z_2 -0.18106 e, from current -0.17585 e
  10 cells: splitting 7.40e-07 eV, twist energy 0.00042 eV, |z_2| 0.8887
    change of P: from z_2 -0.18075 e, from current -0.17896 e
z_2 minus current: 6 cells -0.01675 e, 10 cells -0.00179 e
shift of z_2 result from 8 to 10 cells +0.00031 e
pinned states, 8 cells, pinning energy 0.0005 eV: |z_1| 0.9645
  P from z_1: 0.33267 e and 0.83267 e (modulo e)
  symmetric state, P from z_2: 0.33120 e (modulo e/2)
  pinned minus symmetric, modulo e/2: +0.00147 e
offset sweep -0.010 to +0.010 eV, 10 cells:
  change of P -0.1807 e; isolated-pair estimate -0.1715 e
  row spacing 69.3 angstrom; sheet polarisation change -4.180 pC/m
neglected effects; thermal energy at 4 K 0.000345 eV
  temperature, 6 cells: shift -0.00000 e, |z_2| 0.9347 -> 0.9354
  boundary phase from spins, 6 cells: shift -0.00000 e
  neighbouring rows, largest offset shift put on every cell: -0.00719 eV, change of P shifts by +0.02816 e
no test failed
```
